# Internal fields and interface charge from a doubly averaged GaN/AlN potential: a numerical check

```python
# RESULT UNDER TEST
# Averaging the planar potential phi(z) of a GaN/AlN superlattice over both
# layer periods L1 and L2 leaves a straight line in each layer, except within
# about half the kernel width of an interface. The slopes of these lines
# give the fields E1, E2, and the interface polarization charge is
#     sigma = P1(0) - P2(0) = (eps2*E2 - eps1*E1) / (4 pi),
# while (E2 - E1)/(4 pi) is only the total (screened) interface charge.
# SYMBOLS: 1 = GaN, 2 = AlN; L = planar period (c/2); u = internal coordinate;
# eps = static permittivity; P(0) = polarization at zero macroscopic field.
# UNITS: nm, V, V/nm, e/nm^2. In these units 4 pi e (Gaussian) = e/eps0 in V nm.
# MODEL: fixed cation planes (+q), anion planes (-q) on springs. Forces use thin
# planes; the sampled potential gives every plane the same Gaussian width.
import numpy as np
from scipy import constants as const
from scipy.special import erf

FOUR_PI = const.e / const.epsilon_0 * 1e9       # V nm
TO_UC = const.e * 1e18 * 100                   # e/nm^2 -> uC/cm^2
TO_MV = 10.0                                  # V/nm -> MV/cm

a_lattice, valence, width = 0.32, 3, 0.04
area = np.sqrt(3) / 2 * a_lattice**2
q = valence / area


def wrap(distance, length):
    return distance - length * np.round(distance / length)


def fields_at_planes(z, charge, length):
    """Mean of the fields on both sides of each thin plane, zero average field."""
    w = wrap(z[:, None] - z[None, :], length)
    return 0.5 * FOUR_PI * ((np.sign(w) - 2 * w / length) @ charge)


def make_material(period, u, eps):
    offset = 2 * u * period                     # anion height above its cation
    spring = FOUR_PI * q**2 * eps / (period * (eps - 1))
    rest_field = fields_at_planes(np.array([0.0, offset]),
                                  np.array([q, -q]), period)[1]
    return dict(L=period, u=u, eps=eps, offset=offset, k=spring, rest=rest_field)


def relax(cells, applied=0.0, moved_cell=None, shift=0.0):
    """Self-consistent anion displacements; returns planes, charges, length, x."""
    periods = np.array([c["L"] for c in cells])
    length, n = periods.sum(), len(cells)
    start = np.concatenate([[0.0], np.cumsum(periods)[:-1]])
    cation = start.copy()
    if moved_cell is not None:
        cation[moved_cell] += shift
    anion = start + np.array([c["offset"] for c in cells])
    k = np.array([c["k"] for c in cells])
    rest = np.array([c["rest"] for c in cells])
    charge = np.concatenate([np.full(n, q), np.full(n, -q)])
    x = np.zeros(n)

    def balance(x):
        z = np.concatenate([cation, anion + x])
        local = fields_at_planes(z, charge, length)[n:] + applied
        return k * x + q * (local - rest)

    jacobian = np.diag(k) - FOUR_PI * q**2 / length
    for _ in range(4):
        x = x - np.linalg.solve(jacobian, balance(x))
    assert np.max(np.abs(balance(x))) / q < 1e-8
    gaps = np.array([c["L"] - c["offset"] for c in cells])
    assert np.max(np.abs(x)) < 0.5 * gaps.min()     # planes never cross
    return np.concatenate([cation, anion + x]), charge, length, x


def potential(points, z, charge, length):
    """Periodic potential of Gaussian-broadened planes, summed in real space."""
    w = wrap(np.asarray(points)[..., None] - z, length)
    shape = (w * erf(w / (np.sqrt(2) * width))
             + np.sqrt(2 / np.pi) * width * np.exp(-w**2 / (2 * width**2))
             - w**2 / length)
    return -0.5 * FOUR_PI * (shape @ charge)


def box_filter(phi, length, boxes):
    freq = np.fft.rfftfreq(len(phi), d=length / len(phi))
    coeff = np.fft.rfft(phi)
    for box in boxes:
        coeff = coeff * np.sinc(freq * box)
    return np.fft.irfft(coeff, len(phi))


gan = make_material(0.26, 0.377, 10.0)
aln = make_material(0.25, 0.385, 9.0)
L1, L2 = gan["L"], aln["L"]
n1, n2 = 12, 8
l1, l2 = n1 * L1, n2 * L2
cells = [gan] * n1 + [aln] * n2

# Permittivity of each bulk crystal, measured by applying a field
eps_measured = []
for mat in (gan, aln):
    trial = 0.1
    x_bulk = relax([mat] * 4, applied=trial)[3]
    eps_measured.append(1 + FOUR_PI * (-q * x_bulk.mean() / mat["L"]) / trial)
    assert abs(eps_measured[-1] - mat["eps"]) < 1e-6
eps1, eps2 = eps_measured

# Polarization charge from the dipoles of the bulk cells at zero field
P1, P2 = (-q * m["offset"] / m["L"] for m in (gan, aln))
sigma_bulk = P1 - P2

# Supercell potential on a grid
z, charge, length, x = relax(cells)
npts = 512
grid = np.arange(npts) * length / npts
phi = potential(grid, z, charge, length)

# Poisson equation by finite differences against the explicit density
probe, h = np.linspace(0.3, 4.9, 41), 2e-4
curvature = (potential(probe + h, z, charge, length)
             - 2 * potential(probe, z, charge, length)
             + potential(probe - h, z, charge, length)) / h**2
w = wrap(probe[:, None] - z, length)
rho = (np.exp(-w**2 / (2 * width**2)) / (np.sqrt(2 * np.pi) * width)) @ charge
assert np.max(np.abs(curvature + FOUR_PI * rho)) < 1e-4 * np.max(FOUR_PI * abs(rho))

# Fourier filter against direct double quadrature
double = box_filter(phi, length, (L1, L2))
nodes, weights = np.polynomial.legendre.leggauss(32)
for i in (5, 100, 200, 310, 420, 505):
    pts = grid[i] + 0.5 * L1 * nodes[:, None] + 0.5 * L2 * nodes[None, :]
    direct = weights @ potential(pts, z, charge, length) @ weights / 4
    assert abs(direct - double[i]) < 1e-6

# Windows free of interface influence
half_kernel = 0.5 * (L1 + L2)
margin = half_kernel + 6 * width
win1 = (grid > margin) & (grid < l1 - margin)
win2 = (grid > l1 + margin) & (grid < length - margin)


def slope_field(curve, window):
    return -np.polyfit(grid[window], curve[window], 1)[0]


def ripple(curve, window, field):
    return np.ptp(curve[window] + field * grid[window])


E1, E2 = slope_field(double, win1), slope_field(double, win2)
curves = {"no average": phi,
          "GaN period only": box_filter(phi, length, (L1,)),
          "AlN period only": box_filter(phi, length, (L2,)),
          "both periods": double}
table = {name: (ripple(c, win1, E1), ripple(c, win2, E2),
                slope_field(c, win1), slope_field(c, win2))
         for name, c in curves.items()}
assert max(table["both periods"][:2]) < 1e-5
assert table["GaN period only"][0] < 1e-5 and table["AlN period only"][1] < 1e-5
left_aln = table["GaN period only"][1] / table["no average"][1]
left_gan = table["AlN period only"][0] / table["no average"][0]
assert abs(left_aln / (abs(L1 - L2) / L1) - 1) < 0.05
assert abs(left_gan / (abs(L1 - L2) / L2) - 1) < 0.05

# Near the interface the double average is not a straight line
centre = grid[win1].mean()
line1 = double[win1].mean() - E1 * (grid - centre)
near = (grid > l1 - half_kernel) & (grid < l1)
edge_deviation = np.max(np.abs(double - line1)[near])
assert edge_deviation > 1e-3

# Total interface charge: double-averaged density integrated between mid-layers
def kernel_integral(t):
    def r2(s):
        return np.maximum(s, 0)**2
    b = 0.5 * abs(L1 - L2)
    return (r2(t + half_kernel) - r2(t + b) - r2(t - b)
            + r2(t - half_kernel)) / (2 * L1 * L2)


total_direct = charge @ (kernel_integral(l1 + l2 / 2 - z) - kernel_integral(l1 / 2 - z))
total_fields = (E2 - E1) / FOUR_PI
assert abs(total_direct - total_fields) < 1e-5 * abs(total_fields)

# Polarization charge from the fields, and the closed formulas for the fields
sigma = (eps2 * E2 - eps1 * E1) / FOUR_PI
assert abs(sigma / sigma_bulk - 1) < 1e-5
denominator = eps2 * l1 + eps1 * l2
assert abs(E1 + FOUR_PI * sigma_bulk * l2 / denominator) < 1e-5
assert abs(E2 - FOUR_PI * sigma_bulk * l1 / denominator) < 1e-5

# Displaced cation plane at the interface: fields change, sigma does not
shift = 0.001
zd, cd, _, _ = relax(cells, moved_cell=n1, shift=shift)
double_d = box_filter(potential(grid, zd, cd, length), length, (L1, L2))
F1, F2 = slope_field(double_d, win1), slope_field(double_d, win2)
sigma_d = (eps2 * F2 - eps1 * F1) / FOUR_PI
step = F1 * l1 + F2 * l2
assert abs(sigma_d / sigma_bulk - 1) < 1e-5
assert abs(step - FOUR_PI * q * shift) < 1e-5
assert abs(F1 - E1) > 0.01

# Size of neglected effects (rough material inputs). The thermal carrier estimate
# leaves out confinement, which would lower the density.
e33, c33 = (0.8, 1.5), (390e9, 390e9)           # C/m^2, Pa
d_eps = [e**2 / (c * const.epsilon_0) for e, c in zip(e33, c33)]
sigma_piezo = (d_eps[1] * E2 - d_eps[0] * E1) / FOUR_PI
eps_el = (5.3, 4.6)
sigma_wrong = (eps_el[1] * E2 - eps_el[0] * E1) / FOUR_PI
drop = abs(E1) * l1
m_e, m_h = 0.2, 1.0
carriers = []
for temp, gap in ((300.0, 3.4), (1300.0, 2.9)):
    assert drop < gap
    kt = const.k * temp
    dos = np.sqrt(m_e * m_h) * const.m_e * kt / (np.pi * const.hbar**2) * 1e-4
    n_sheet = dos * np.exp(-(gap - drop) * const.e / (2 * kt))
    carriers.append((temp, gap, n_sheet))

print(f"In-plane lattice parameter {a_lattice:.2f} nm, cell area {area:.5f} nm^2")
print(f"Ionic charge {valence} e, plane charge q = {q:.3f} e/nm^2")
print(f"Gaussian width of planes {width:.2f} nm, 4 pi e = {FOUR_PI:.4f} V nm")
for name, m, n, e in (("GaN", gan, n1, eps1), ("AlN", aln, n2, eps2)):
    print(f"{name}: period {m['L']:.3f} nm, u {m['u']:.3f}, bilayers {n}, "
          f"thickness {n*m['L']:.2f} nm, measured eps {e:.4f}")
print(f"Supercell length {length:.2f} nm, grid points {npts}")
print(f"Kernel half-width {half_kernel:.3f} nm, excluded margin {margin:.3f} nm")
print(f"Largest anion displacement {np.max(np.abs(x)):.5f} nm")
for name, row in table.items():
    print(f"{name}: ripple GaN {row[0]:.2e} V, AlN {row[1]:.2e} V; "
          f"fit E GaN {row[2]*TO_MV:.3f}, AlN {row[3]*TO_MV:.3f} MV/cm")
print(f"Ripple fraction left by GaN box in AlN {left_aln:.4f} "
      f"(estimate {abs(L1-L2)/L1:.4f})")
print(f"Ripple fraction left by AlN box in GaN {left_gan:.4f} "
      f"(estimate {abs(L1-L2)/L2:.4f})")
print(f"Largest sampled deviation from GaN line on GaN side of interface {edge_deviation:.4f} V")
print(f"Field in GaN E1 = {E1*TO_MV:.4f} MV/cm = {E1:.5f} V/nm")
print(f"Field in AlN E2 = {E2*TO_MV:.4f} MV/cm = {E2:.5f} V/nm")
print(f"Total charge from fields {total_fields*TO_UC:.4f} uC/cm2")
print(f"Total charge from plane sum {total_direct*TO_UC:.4f} uC/cm2")
print(f"Polarization charge from fields {sigma*TO_UC:.4f} uC/cm2")
print(f"Polarization charge from bulk dipoles {sigma_bulk*TO_UC:.4f} uC/cm2")
print(f"Polarization charge as number density {sigma*1e14:.3e} e/cm2")
print(f"Displaced plane: shift {shift:.3f} nm, E1 {F1*TO_MV:.4f}, "
      f"E2 {F2*TO_MV:.4f} MV/cm")
print(f"Displaced plane: E1 l1 + E2 l2 = {step:.4f} V, "
      f"4 pi q shift = {FOUR_PI*q*shift:.4f} V")
print(f"Displaced plane: polarization charge {sigma_d*TO_UC:.4f} uC/cm2")
print(f"Rough e33: GaN {e33[0]}, AlN {e33[1]} C/m2; C33 {c33[0]/1e9:.0f} GPa")
print(f"Piezoelectric part of eps: GaN {d_eps[0]:.3f}, AlN {d_eps[1]:.3f}")
print(f"Its effect on extracted charge {sigma_piezo*TO_UC:.3f} uC/cm2 "
      f"({100*sigma_piezo/sigma:.1f} percent)")
print(f"Rough electronic eps: GaN {eps_el[0]}, AlN {eps_el[1]}; "
      f"charge if misused {sigma_wrong*TO_UC:.3f} uC/cm2")
print(f"Potential drop across GaN {drop:.3f} V")
print(f"Rough GaN masses: electron {m_e}, hole {m_h} free-electron masses")
for temp, gap, n_sheet in carriers:
    print(f"At {temp:.0f} K: rough gap {gap:.1f} eV, drop/gap {drop/gap:.3f}, "
          f"thermal carriers {n_sheet:.1e} cm-2")
print("verified")
```

It prints:

```
In-plane lattice parameter 0.32 nm, cell area 0.08868 nm^2
Ionic charge 3 e, plane charge q = 33.829 e/nm^2
Gaussian width of planes 0.04 nm, 4 pi e = 18.0951 V nm
GaN: period 0.260 nm, u 0.377, bilayers 12, thickness 3.12 nm, measured eps 10.0000
AlN: period 0.250 nm, u 0.385, bilayers 8, thickness 2.00 nm, measured eps 9.0000
Supercell length 5.12 nm, grid points 512
Kernel half-width 0.255 nm, excluded margin 0.495 nm
Largest anion displacement 0.00208 nm
no average: ripple GaN 1.40e+01 V, AlN 1.28e+01 V; fit E GaN 0.367, AlN 27.934 MV/cm
GaN period only: ripple GaN 2.48e-13 V, AlN 4.93e-01 V; fit E GaN -4.074, AlN 5.534 MV/cm
AlN period only: ripple GaN 5.58e-01 V, AlN 1.79e-13 V; fit E GaN -3.898, AlN 6.356 MV/cm
both periods: ripple GaN 2.07e-13 V, AlN 1.30e-13 V; fit E GaN -4.074, AlN 6.356 MV/cm
Ripple fraction left by GaN box in AlN 0.0385 (estimate 0.0385)
Ripple fraction left by AlN box in GaN 0.0399 (estimate 0.0400)
Largest sampled deviation from GaN line on GaN side of interface 0.1148 V
Field in GaN E1 = -4.0742 MV/cm = -0.40742 V/nm
Field in AlN E2 = 6.3557 MV/cm = 0.63557 V/nm
Total charge from fields 0.9235 uC/cm2
Total charge from plane sum 0.9235 uC/cm2
Polarization charge from fields 8.6720 uC/cm2
Polarization charge from bulk dipoles 8.6720 uC/cm2
Polarization charge as number density 5.413e+13 e/cm2
Displaced plane: shift 0.001 nm, E1 -2.9283, E2 7.6289 MV/cm
Displaced plane: E1 l1 + E2 l2 = 0.6121 V, 4 pi q shift = 0.6121 V
Displaced plane: polarization charge 8.6720 uC/cm2
Rough e33: GaN 0.8, AlN 1.5 C/m2; C33 390 GPa
Piezoelectric part of eps: GaN 0.185, AlN 0.652
Its effect on extracted charge 0.434 uC/cm2 (5.0 percent)
Rough electronic eps: GaN 5.3, AlN 4.6; charge if misused 4.501 uC/cm2
Potential drop across GaN 1.271 V
Rough GaN masses: electron 0.2, hole 1.0 free-electron masses
At 300 K: rough gap 3.4 eV, drop/gap 0.374, thermal carriers 6.3e-06 cm-2
At 1300 K: rough gap 2.9 eV, drop/gap 0.438, thermal carriers 1.5e+10 cm-2
verified
```
